# Impurity Ladders in the Kubo Formula and the Transport Time

## 1. Two clocks in one electron gas

Electrons in a GaAs quantum well can be supplied by donors placed tens of nanometres away. The ionised donors leave a weak, smooth random potential in the well. An electron in a plane-wave state is scattered often, but each event turns its velocity only slightly. The plane wave therefore decays quickly while the current decays slowly.

The averaged Green function contains only the fast decay, with lifetime $\tau$. A conductivity built from two averaged Green functions would be $ne^2\tau/m$, which ignores the direction in which electrons are scattered. The missing information lies in impurity correlations between the two Green functions. Summing them replaces $\tau$ by the transport time $\tau_{\rm tr}$.

## 2. Model and Kubo formula

Take independent electrons of charge $-e$ with energy $\varepsilon_k=k^2/2m$ in $D=2$ or 3 dimensions, at zero temperature, with $\hbar=1$ and spin factor $g_s=2$. Static impurities sit at independent random positions $\mathbf R_j$ with density $n_i$, and each has a spin-independent potential with transform $u(q)$. In volume $V$,

$$U_{\mathbf k\mathbf k'}=\frac{u(\mathbf k-\mathbf k')}{V}\sum_j e^{-i(\mathbf k-\mathbf k')\cdot\mathbf R_j},\qquad
\overline{|U_{\mathbf k\mathbf k'}|^2}=\frac{n_i}{V}|u(\mathbf k-\mathbf k')|^2 .$$

For $\mathbf k\ne\mathbf k'$ only equal-impurity terms survive the average: $n_iV$ of them, each $|u|^2/V^2$. The mean potential is a constant and is dropped. Higher correlations from one impurity are neglected; this is the Born approximation.

The conductivity follows from absorbed power. A field $E\cos\omega t$ has vector potential $-(E/\omega)\sin\omega t$, so the perturbation $e v_xA$ contains $e^{-i\omega t}$ with strength $eE/2\omega$. The golden rule, with absorption minus emission, gives the power density

$$\tfrac12\sigma E^2=\frac{g_s}{V}\sum_{ab}\omega\,2\pi\left(\frac{eE}{2\omega}\right)^2|v_{ab}|^2(f_a-f_b)\,\delta(E_b-E_a-\omega).$$

Let $V\to\infty$ first and then $\omega\to0$, so that $(f_a-f_b)/\omega\to\delta(E_a-E_F)$:

$$\sigma=\frac{\pi g_se^2}{V}\,{\rm Tr}\,[v_x\delta(E_F-H)v_x\delta(E_F-H)].$$

Insert $\delta(E_F-H)=(i/2\pi)(G^R-G^A)$. The prefactor becomes $-g_se^2/4\pi V$. The two mixed products are equal by cyclicity of the trace, and the $AA$ product is the complex conjugate of the $RR$ product. Hence, after averaging,

$$\sigma=\frac{g_se^2}{2\pi V}\,{\rm Re}\,\overline{{\rm Tr}\,[v_xG^Rv_xG^A-v_xG^Rv_xG^R]}. \tag{1}$$

## 3. The single-particle lifetime

Averaging one Green function gives $G^R(k)=[E_F-\varepsilon_k-\Sigma^R(k)]^{-1}$ with

$$\Sigma^R(\mathbf k)=n_i\int\!\frac{d^Dk'}{(2\pi)^D}|u(\mathbf k-\mathbf k')|^2G^R(k').$$

For weak scattering ${\rm Im}\,G^R\to-\pi\delta(E_F-\varepsilon)$. Let $N_1$ be the density of states per spin and $\langle\cdots\rangle$ the average over directions on the Fermi surface. Define

$$W(\theta)=2\pi n_iN_1|u(q)|^2,\qquad q=2k_F\sin(\theta/2).$$

Then

$${\rm Im}\,\Sigma^R=-\pi n_iN_1\langle|u|^2\rangle=-\frac1{2\tau},\qquad \frac1\tau=\langle W\rangle .$$

The averaged amplitude decays as $e^{-t/2\tau}$ and its square as $e^{-t/\tau}$. The real part of $\Sigma^R$ is absorbed into the Fermi energy; its slope in $k$ is a higher-order correction.

## 4. The bare bubble

Replace each $G$ in (1) by its average. With $\xi=\varepsilon-E_F$ and $a=1/2\tau$,

$$G^RG^A=\frac1{\xi^2+a^2}\;\to\;\frac{\pi}{a}\,\delta(\xi)=2\pi\tau\,\delta(\xi),$$

because $\int d\xi/(\xi^2+a^2)=\pi/a$. In the other term,

$$\int d\xi\,{\rm Re}\,(G^R)^2=\int d\xi\,\frac{\xi^2-a^2}{(\xi^2+a^2)^2}=0,$$

since both poles lie on the same side of the real axis. The slow variation of $v_x^2$ and of the density of states leaves a remainder without the large factor $\tau$. Far from the shell the two terms cancel, because $G^RG^A-{\rm Re}(G^R)^2=2({\rm Im}\,G^R)^2$ falls as $\xi^{-4}$. So

$$\sigma_0=\frac{g_se^2}{2\pi}\,2\pi\tau\,N_1\frac{v_F^2}{D}=\frac{ne^2\tau}{m}.$$

The last step uses $g_sN_1v_F^2/D=n/m$. To see this, let $\Omega$ be the full solid angle: $n=g_s\Omega k_F^D/[D(2\pi)^D]$ and $N_1=\Omega k_F^{D-1}/[(2\pi)^Dv_F]$, so the left side is $nv_F/k_F$.

## 5. Which corrections are of the same order

An impurity correlation joining the upper line ($G^R$) to the lower line ($G^A$) is a rung. It costs a factor $n_i|u|^2$, of order $1/\tau$, but adds a pair $G^RG^A$, of order $\tau$. The product is of order one, so any number of rungs must be kept. A rung between two retarded lines gains no factor $\tau$ and is dropped.

In a ladder, both amplitudes meet the impurities in the same order. Crossed correlations require different orders. Along a nearly straight path this needs two impurities within a distance $r$ of each other, where $r$ is the larger of the potential's range and $1/k_F$. With $\ell=v_F\tau$, this estimate makes such terms smaller by about $r/\ell$. An exception is a closed path traversed in opposite senses. Its maximally crossed diagrams produce weak localisation, which in two dimensions grows logarithmically with the phase-coherence time. The result below is the semiclassical part of $\sigma$.

Besides the Born approximation for each impurity, the conditions for this derivation are thus $E_F\tau\gg1$ and $r\ll\ell$. The second also lets $|u|^2$ be treated as constant across the shell's momentum width, of order $1/\ell$. These conditions suffice for the ladder but are not all needed for the result: in a weak, smooth potential the small-angle form of $\tau_{\rm tr}$ is a classical deflection rate and can remain valid when $r>\ell$.

## 6. Summing the ladder

Collect all rungs in a dressed velocity $\boldsymbol\Gamma$. Either there is no rung, or there is a first rung followed by the whole series again:

$$\boldsymbol\Gamma(\mathbf k)=\mathbf v(\mathbf k)+n_i\int\!\frac{d^Dk'}{(2\pi)^D}|u(\mathbf k-\mathbf k')|^2G^R(k')G^A(k')\boldsymbol\Gamma(\mathbf k'). \tag{2}$$

On the shell $G^RG^A\to2\pi\tau\,\delta(E_F-\varepsilon')$, so the integral becomes $2\pi\tau n_iN_1\langle|u|^2\boldsymbol\Gamma'\rangle$ and

$$\boldsymbol\Gamma=\mathbf v+\tau\langle W\boldsymbol\Gamma'\rangle. \tag{3}$$

Isotropy allows $\boldsymbol\Gamma=\gamma\mathbf v$ with a constant $\gamma$. Split $\mathbf v'=\mathbf v\cos\theta+\mathbf v'_\perp$. Since $W$ depends only on $\theta$, the perpendicular part averages to zero, and

$$\gamma=1+c\gamma,\qquad c=\tau\langle W\cos\theta\rangle=\frac{\langle W\cos\theta\rangle}{\langle W\rangle}.$$

Here $c$ is the mean cosine of the scattering angle. Because $1/\tau=\langle W\rangle$,

$$1-c=\tau\langle W(1-\cos\theta)\rangle\equiv\frac{\tau}{\tau_{\rm tr}},\qquad \gamma=\frac1{1-c}=\frac{\tau_{\rm tr}}{\tau}.$$

One velocity in the bubble is now multiplied by $\gamma$:

$$\boxed{\sigma=\gamma\,\frac{ne^2\tau}{m}=\frac{ne^2\tau_{\rm tr}}{m},\qquad \frac1{\tau_{\rm tr}}=\langle W(1-\cos\theta)\rangle}$$

The "1" comes from the self-energy and the "$-\cos\theta$" from the rungs.

## 7. Reading the result

**Memory of velocity.** The expansion $\gamma=1+c+c^2+\dots$ has a direct meaning: after $N$ collisions the mean velocity along the original direction is $c^Nv_F$. For contact scatterers $W$ is constant, $c=0$, and the bare bubble already suffices. If backward scattering dominates, $c<0$ and $\tau_{\rm tr}<\tau$. As scattering becomes purely forward, $c\to1$ and the current ceases to relax.

**Boltzmann equation.** Substitute $\boldsymbol\Gamma=\boldsymbol\Lambda/\tau$ in (3), which gives $\boldsymbol\Lambda/\tau=\mathbf v+\langle W\boldsymbol\Lambda'\rangle$. With $1/\tau=\langle W\rangle$,

$$\langle W(\boldsymbol\Lambda-\boldsymbol\Lambda')\rangle=\mathbf v .$$

This is the linear Boltzmann equation. For the change $\delta f=e\,\mathbf E\cdot\boldsymbol\Lambda\,\partial f_0/\partial\varepsilon$, the left side is scattering out minus scattering in, and the right side is the drive by the field. Its solution is $\boldsymbol\Lambda=\tau_{\rm tr}\mathbf v$.

**Conservation.** For density instead of current, $\cos\theta$ is replaced by 1. From the form of $G^R$, ${\rm Im}\,G^R=|G^R|^2\,{\rm Im}\,\Sigma^R$, so the self-consistent self-energy obeys

$${\rm Im}\,\Sigma^R(\mathbf k)=n_i\int\!\frac{d^Dk'}{(2\pi)^D}|u|^2G^RG^A(k')\,{\rm Im}\,\Sigma^R(\mathbf k').$$

The density ladder thus has eigenvalue 1, even for a shell of finite width. Particle number does not relax, although every plane wave decays. This balance requires the same correlator $n_i|u|^2$ in self-energy and rungs.

**Anisotropic bands.** There $\boldsymbol\Gamma$ need not be parallel to $\mathbf v$, and (3) must be solved as an integral equation. The weight $1-\cos\theta$ relies on isotropy.

## 8. Remote donors: the forward-scattering limit

Let a donor layer lie at distance $d$ from a two-dimensional sheet of permittivity $\kappa$. In Gaussian units the unscreened potential has magnitude $2\pi e^2e^{-qd}/\kappa q$. The Thomas–Fermi response, induced density $-(m/\pi)U$, divides it by $1+q_{\rm TF}/q$ with $q_{\rm TF}=2me^2/\kappa$. Therefore

$$|u(q)|=\frac{\pi}{m}\,\frac{q_{\rm TF}}{q+q_{\rm TF}}\,e^{-qd}.$$

If $k_Fd\gg1$ and $q_{\rm TF}d\gg1$, then $q\approx k_F\theta$ and $W\propto e^{-b\theta}$ with $b=2k_Fd$. Hence

$$\frac{\tau_{\rm tr}}{\tau}\approx\frac{\int_0^\infty e^{-b\theta}d\theta}{\int_0^\infty\frac12\theta^2e^{-b\theta}d\theta}=\frac{1/b}{1/b^3}=4(k_Fd)^2 .$$

The first screening correction multiplies $W$ by $1-2q/q_{\rm TF}$. The mean $q$ is $1/2d$ with weight $e^{-2qd}$ and $3/2d$ with weight $q^2e^{-2qd}$. The transport rate is therefore reduced more, and the ratio gains a factor $1+2/(q_{\rm TF}d)$. At $k_Fd=300$ and the example's $q_{\rm TF}/k_F=0.1963/0.1373=1.43$, this predicts 1.0047; the full angular integrals give 1.00465.

## 9. A GaAs electron sheet

Take rough typical values: $m=0.067\,m_e$, $\kappa=12.9$, equal electron and ionised-donor densities of $3\times10^{11}$ cm$^{-2}$, and $d=25$ nm. Then $k_F=\sqrt{2\pi n}=0.137$ nm$^{-1}$, $E_F=10.7$ meV and $k_Fd=3.43$. The angular averages give

$$\tau=0.50\ {\rm ps},\qquad \tau_{\rm tr}=31.4\ {\rm ps},\qquad \tau_{\rm tr}/\tau=63 .$$

The leading estimate is $4(3.43)^2=47$. With $q_{\rm TF}d=4.9$ the screening factor 1.41 raises it to 66, close to the integral.

The mean cosine is $c=1-1/63=0.984$. The first $N$ terms of the series give a fraction $1-c^N$ of the sum, so 90% requires $N=\ln0.1/\ln c\approx144$. The mobility is

$$\mu=\frac{e\tau_{\rm tr}}{m}=\frac{(1.602\times10^{-19})(31.4\times10^{-12})}{0.067\,(9.109\times10^{-31})}\approx82\ {\rm m^2/Vs},$$

or $8.2\times10^5$ cm$^2$/Vs. The bare bubble gives $1.3\times10^4$ cm$^2$/Vs.

**Finite disorder.** Here $\ell=118$ nm, so $k_F\ell=16$ but $d/\ell=0.21$, which is only moderately small. Equation (2) was solved with full self-consistent Green functions, with the renormalised shell held at $k_F$. The ladder conductivity exceeds $ne^2\tau_{\rm tr}/m$ by 5.9%, and the bubble exceeds $ne^2\tau/m$ by 29%. At one tenth of the donor density the excesses are 0.7% and 3.6%; at one thousandth they are 0.007% and 0.04%. Both formulas are approached nearly in proportion to the disorder. Crossed diagrams are not included in these figures. By the estimate of section 5 they can also contribute at order $d/\ell$, so the excesses are not the full corrections for finite disorder.

**Dynamics without diagrams.** Plane waves were also propagated by the Schrödinger equation through 16 Gaussian random potentials with correlator proportional to $e^{-q^2/k^2}$, scaled to $k\ell=20$. In units of $m/\hbar k^2$, the predicted times are $\tau=20$ and $\tau_{\rm tr}=66.2$. The decay of the averaged amplitude gives 20.3 and that of the mean momentum 65.5. The test allowed 15% for sampling and finite $k\ell$.

## 10. The model beside real devices

Low-temperature mobilities of such GaAs structures range roughly from $10^5$ to $10^7$ cm$^2$/Vs, depending on donor distance and purity, so the model value lies within the usual range. Within the donor model, the assumption that matters most is that the donor charges are placed independently. If the layer holds more donors than are ionised, the charges can move between donors until they freeze in place, and their repulsion favours even spacing. For freezing at 100 K, a linear-screening estimate multiplies the donor-limited mobility by 5.3, to about $4.4\times10^6$ cm$^2$/Vs, and lowers $\tau_{\rm tr}/\tau$ to 37. This estimate assumes that only a small fraction of the donors is ionised; the gain shrinks towards 1 as that fraction approaches 1. It also applies linear screening at a coupling $e^2/(\kappa a k_BT)\approx1.3$, with $a=1/\sqrt{\pi n_i}$, where it overstates the gain, so the factor 5.3 and the ranges built on it lie on the high side. Other scattering then matters. Relative to the rate from random donors, $10^{14}$ cm$^{-3}$ of charged background impurities add 0.06, and deformation-potential phonons at 4.2 K add about 0.16 in an unscreened, classical-occupation estimate with a deformation potential of 8 eV and no piezoelectric coupling. For that constant this is an upper value, since 4.2 K lies below the Bloch–Grüneisen temperature $2\hbar sk_F/k_B\approx11$ K, with $s$ the sound speed; the rate grows as the square of the constant, and larger values are also in use. Adding rates gives $1/5.3+0.06\approx0.25$ without phonons and $0.41$ with the full phonon estimate, so donors, background impurities and these phonons alone would leave a mobility between about $2.0\times10^6$ and $3.3\times10^6$ cm$^2$/Vs. This combines a phonon rate for a 10 nm well with donor scattering in a sheet of zero thickness; including the thickness in the correlated donor rate lowers the range to about $1.8\times10^6$ to $2.8\times10^6$ cm$^2$/Vs. Interface roughness is not included. Its effect grows steeply as a well is made narrower, and in a 10 nm well it can dominate, so this range is not a prediction for such a device.

Smaller effects have been sized too. A 10 nm well thickness, with $d$ measured from its centre, lowers the random-donor mobility by 16%. The random potential has an rms value of $0.12E_F$, and $k_BT/E_F=0.03$ at 4.2 K. The standard weak-localisation formula, quoted here without derivation, lowers $\sigma$ by a fraction $1/(\pi k_Fv_F\tau_{\rm tr})=3\times10^{-4}$ for each factor $e$ in the phase-coherence time. It holds only when that time is much longer than $\tau_{\rm tr}$; at 4.2 K electron–electron scattering makes the two comparable here, so the logarithm develops only at lower temperatures. These effects change the device's mobility or add corrections to the semiclassical result; the numerical output lists their sizes.

## Computed results

```
effective mass / electron mass: 0.067
relative permittivity: 12.9
electron density: 3e+11 cm^-2
donor density: 3e+11 cm^-2
donor distance: 25 nm
Fermi wavenumber: 0.1373 nm^-1
Fermi energy: 10.72 meV
Fermi velocity: 2.372e+05 m/s
screening wavenumber: 0.1963 nm^-1
k_F d: 3.432
single-particle lifetime tau: 0.499 ps
transport time tau_tr: 31.42 ps
tau_tr/tau: 62.97
forward estimate 4 (k_F d)^2: 47.12
far-layer ratio / 4(k_F d)^2 at k_F d=300: 1.00465
mean cosine per collision: 0.98412
rungs for 90% of sum: 143.8
mobility, bubble only: 1.31e+04 cm2/Vs
mobility, with ladder: 8.249e+05 cm2/Vs
sheet conductivity, ladder: 39.65 mS
mean free path v_F tau: 118.4 nm
transport path v_F tau_tr: 7455 nm
k_F l with tau: 16.25
density x 1: full/formula bubble 1.29219, ladder 1.05854
density x 0.1: full/formula bubble 1.03636, ladder 1.00667
density x 0.01: full/formula bubble 1.00387, ladder 1.00068
density x 0.001: full/formula bubble 1.00039, ladder 1.00007
RR part / total, k up to 6 k_F: 0.000745
density-channel eigenvalue: 1.00000000
current-channel eigenvalue, weakest: 0.98412
random-potential runs, time unit m/(hbar k^2):
  tau predicted: 20
  tau from amplitude decay: 20.31
  tau_tr predicted: 66.18
  tau_tr from momentum decay: 65.49
donor peak potential / (hbar v_F/d): 0.107
rms potential / E_F: 0.123
well width: 10 nm
mobility factor, well thickness: 0.843
next subband above first: 168.4 meV
donor freezing temperature: 100 K
mobility factor, donor correlation: 5.31
tau_tr/tau with donor correlation: 36.91
background impurity density: 1e+14 cm^-3
background rate / donor rate: 0.0619
temperature: 4.2 K
phonon rate (upper size) / donor rate: 0.163
k_B T / E_F: 0.0338
localisation loss per e-fold of tau_phi: 0.000311
```
